# Ordering the contributions to the helium ionisation energy: a program that tests the result

```python
"""Ionisation energy I = E(He+) - E(He) of helium, split into contributions.
Result under test: nonrelativistic > reduced mass > mass polarisation >
alpha^3 > alpha^2 > nuclear size in magnitude; all but the first lower I.
Hartree units. Z: nuclear charge, M: nuclear/electron mass, mu = M/(M+1),
r1, r2: electron-nucleus distances, u: electron-electron distance,
D = <delta(r1)+delta(r2)>, d = <delta(r12)>, k0: Bethe mean excitation energy.
The electron-electron alpha^3 coefficients (Araki-Sucher) are an input.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh, solve_triangular
from scipy.special import roots_laguerre
from pyscf import gto, scf

Z = 2.0
alpha = const.fine_structure
M = const.physical_constants["alpha particle-electron mass ratio"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]
mu = M / (M + 1.0)
radius_fm = 1.7
radius = radius_fm * 1e-15 / bohr
decay = 2.0
max_degree = 10
powers = [(i, j, k) for i in range(max_degree + 1)
          for j in range(max_degree // 2 + 1) for k in range(max_degree + 1)
          if i + 2 * j + k <= max_degree]
powers.sort(key=lambda p: p[0] + 2 * p[1] + p[2])
n_small = sum(i + 2 * j + k <= 8 for i, j, k in powers)


def legendre(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


# Two-electron quadrature: region r1 < r2, doubled by exchange symmetry.
y_nodes, y_weights = roots_laguerre(18)
s_nodes = y_nodes / (2 * decay)
s_weights = y_weights * np.exp(y_nodes) / (2 * decay)
xi, w_xi = legendre(28, 0, 1)
eta, w_eta = legendre(26, 0, 1)
S, XI, ETA = np.meshgrid(s_nodes, xi, eta, indexing="ij")
WS, WX, WE = np.meshgrid(s_weights, w_xi * 2 * xi, w_eta * 4 * eta,
                         indexing="ij")
ratio = 1 - XI**2
r2 = (S / (1 + ratio)).ravel()
r1 = (S * ratio / (1 + ratio)).ravel()
u = r2 + r1 * (-1 + 2 * ETA**2).ravel()
weight = (WS * WX * WE * S / (1 + ratio)**2).ravel()
weight = weight * 16 * np.pi**2 * r1**2 * r2 * u
cos1 = (r1**2 + u**2 - r2**2) / (2 * r1 * u)
cos2 = (r2**2 + u**2 - r1**2) / (2 * r2 * u)
cos12 = (r1**2 + r2**2 - u**2) / (2 * r1 * r2)


def power_derivatives(v, n):
    return (v**n, n * v**max(n - 1, 0), n * (n - 1) * v**max(n - 2, 0))


def basis_fields():
    """Value, d/dr1, d/dr2, d/du, Laplacian 1, Laplacian 2 of each function."""
    s, t = r1 + r2, r1 - r2
    damp = np.exp(-decay * s)
    out = np.empty((6, len(powers), len(s)))
    for col, (i, j, k) in enumerate(powers):
        a0, a1, a2 = power_derivatives(s, i)
        t0, t1, t2 = power_derivatives(t, 2 * j)
        u0, u1, u2 = power_derivatives(u, k)
        s0 = a0 * damp
        s1 = (a1 - decay * a0) * damp
        s2 = (a2 - 2 * decay * a1 + decay**2 * a0) * damp
        d1 = (s1 * t0 + s0 * t1) * u0
        d2 = (s1 * t0 - s0 * t1) * u0
        du = s0 * t0 * u1
        common = s0 * t0 * u2 + 2 * du / u
        d11 = (s2 * t0 + 2 * s1 * t1 + s0 * t2) * u0
        d22 = (s2 * t0 - 2 * s1 * t1 + s0 * t2) * u0
        d1u = (s1 * t0 + s0 * t1) * u1
        d2u = (s1 * t0 - s0 * t1) * u1
        out[:, col] = (s0 * t0 * u0, d1, d2, du,
                       d11 + 2 * d1 / r1 + common + 2 * cos1 * d1u,
                       d22 + 2 * d2 / r2 + common + 2 * cos2 * d2u)
    return out


fields = basis_fields()
R = np.linalg.qr((fields[0] * np.sqrt(weight)).T, mode="r")
for m in range(6):
    fields[m] = solve_triangular(R, fields[m], trans="T")
F, F1, F2, FU, L1, L2 = fields


def symmetric(a):
    return (a + a.T) / 2


kinetic = symmetric((F * weight) @ (-0.5 * (L1 + L2)).T)
nuclear = symmetric((F * (weight * (-Z / r1 - Z / r2))) @ F.T)
repulsion = symmetric((F * (weight / u)) @ F.T)
polarisation = symmetric((F1 * (weight * cos12)) @ F2.T
                         - (FU * (weight * cos2)) @ F2.T
                         - (F1 * (weight * cos1)) @ FU.T
                         - (FU * weight) @ FU.T)


def ground(h):
    e, v = eigh(h, subset_by_index=[0, 0])
    full = np.zeros(len(powers))
    full[:len(v)] = v[:, 0]
    return e[0], full


def wave(coef, x1, x2, x12):
    total = 0.0
    for c, (i, j, k) in zip(coef, powers):
        total = total + c * (x1 + x2)**i * (x1 - x2)**(2 * j) * x12**k
    return total * np.exp(-decay * (x1 + x2))


def pair_density(coef, distance):
    """Probability density of the vector r12, averaged over direction."""
    tau, w_tau = legendre(24, -1, 1)
    x12 = np.asarray(distance)[:, None, None]
    s = x12 + s_nodes[None, :, None]
    t = x12 * tau[None, None, :]
    x1, x2 = (s + t) / 2, (s - t) / 2
    value = x1 * x2 * wave(coef, x1, x2, x12)**2
    return np.pi * np.einsum("ust,s,t->u", value, s_weights, w_tau)


def expectations(v):
    psi, d1, d2, du, l1, l2 = [v @ a for a in fields]
    coef = solve_triangular(R, v)
    dot = d1 * d2 * cos12 - cos2 * du * d2 - cos1 * d1 * du - du**2
    along = -(cos1 * d1 + du) * (cos2 * d2 + du)
    slope = (d1 + cos1 * du) / r1**2 + (d2 + cos2 * du) / r2**2
    on_nucleus = wave(coef, 0 * s_nodes, s_nodes, s_nodes)**2
    res = {"p4": np.sum(weight * (l1**2 + l2**2)),
           "pp": np.sum(weight * dot),
           "oo": -0.5 * np.sum(weight * (dot + along) / u),
           "D": 8 * np.pi * np.sum(s_weights * s_nodes**2 * on_nucleus),
           "D_volume": -np.sum(weight * psi * slope) / (2 * np.pi),
           "d": pair_density(coef, [0.0])[0],
           "kin_sq": np.sum(weight * (l1 + l2)**2),
           "coef": coef, "psi": psi}
    res["bp"] = (-res["p4"] / 8 + np.pi * Z * res["D"] / 2
                 + np.pi * res["d"] + res["oo"])
    return res


# Repulsion off: every quantity is known from two hydrogenic electrons.
e_free, v_free = ground(kinetic + nuclear)
free = expectations(v_free)
assert abs(e_free + Z**2) < 1e-7
assert abs(free["p4"] / (10 * Z**4) - 1) < 1e-5
assert abs(free["D"] / (2 * Z**3 / np.pi) - 1) < 1e-5
assert abs(free["oo"]) < 1e-5 and abs(free["pp"]) < 1e-6
assert abs(free["d"] / (Z**3 / (8 * np.pi)) - 1) < 1e-5

# Helium with a fixed nucleus.
h_fixed = kinetic + nuclear + repulsion
e_he, v_he = ground(h_fixed)
e_small, v_small = ground(h_fixed[:n_small, :n_small])
he, he_small = expectations(v_he), expectations(v_small)
assert 0 <= e_small - e_he < 1e-6
assert abs(v_he @ kinetic @ v_he + e_he) < 1e-5
assert abs(he["D_volume"] / he["D"] - 1) < 1e-4
potential = -Z / r1 - Z / r2 + 1 / u
kin_sq = 4 * np.sum(weight * ((e_he - potential) * he["psi"])**2)
assert abs(he["kin_sq"] / kin_sq - 1) < 1e-3
assert abs(he["bp"] - he_small["bp"]) < 5e-3

# Moving nucleus: full diagonalisation against scaling plus first order.
e_mass, _ = ground(kinetic / mu + nuclear + repulsion + polarisation / M)
pol_shift = mu**2 / M * he["pp"]
assert abs((e_mass - mu * e_he) / pol_shift - 1) < 2e-3

# One-electron Dirac energy against its alpha^2 term.
bp_ion = -Z**4 / 8
dirac = (np.sqrt(1 - (Z * alpha)**2) - 1) / alpha**2 + Z**2 / 2
assert abs(dirac / (alpha**2 * bp_ion) - 1) < 1e-3

# Radial grid shared by the mean-field and Bethe-logarithm calculations.
log_r = np.linspace(-20, np.log(60), 4000)
r = np.exp(log_r)
step = log_r[1] - log_r[0]

# Four-component mean field tests the electron-electron contact terms.
exponents = [0.12 * 3.0**n for n in range(14)]
mol = gto.M(atom="He 0 0 0", basis={"He": [[0, [z, 1.0]] for z in exponents]},
            verbose=0)
hf = scf.RHF(mol)
hf.conv_tol = 1e-11
hf.kernel()
dhf = scf.DHF(mol)
dhf.conv_tol = 1e-9
dhf.kernel()
assert hf.converged and dhf.converged and e_he < hf.e_tot
dm = dhf.make_rdm1()
with_magnetic = scf.DHF(mol)
with_magnetic.with_gaunt = True
gaunt = float(np.real(with_magnetic.energy_tot(dm) - dhf.energy_tot(dm)))
points = np.column_stack((0 * r, 0 * r, r))
orbital = mol.eval_gto("GTOval_sph", points) @ hf.mo_coeff[:, 0]
shell = 4 * np.pi * r**2 * orbital**2
inside = cumulative_trapezoid(shell * r, dx=step, initial=0)
outside = cumulative_trapezoid(shell, dx=step, initial=0)
v_hf = -Z / r + inside / r + outside[-1] - outside
p4_hf = 4 * np.sum((hf.mo_energy[0] - v_hf)**2 * shell * r) * step
contact_hf = np.sum(shell * orbital**2 * r) * step
coulomb_bp = -p4_hf / 4 + np.pi * Z * orbital[0]**2 - np.pi * contact_hf
coulomb_dhf = (dhf.e_tot - hf.e_tot) / alpha**2
assert abs(coulomb_dhf - coulomb_bp) < 0.15
assert abs(gaunt / (2 * np.pi * alpha**2 * contact_hf) - 1) < 0.03


def radial_solve(functions, slopes, v, ell):
    functions, slopes = np.array(functions), np.array(slopes)
    norm = np.sqrt(np.sum(functions**2 * r, axis=1) * step)[:, None]
    functions, slopes = functions / norm, slopes / norm
    overlap = (functions * r * step) @ functions.T
    effective = v + ell * (ell + 1) / (2 * r**2)
    h = (0.5 * (slopes * r * step) @ slopes.T
         + (functions * effective * r * step) @ functions.T)
    e, c = eigh(symmetric(h), symmetric(overlap))
    return e, c, norm[:, 0], functions


def bethe_log(v, count):
    """ln(k0/Ry) of the 1s state, weights = momentum times nuclear force."""
    zs = np.array([1.0, 1.5, 2.0, 3.0, 4.5])
    ex = np.exp(-zs[:, None] * r)
    e, c, norm, _ = radial_solve(r * ex, (1 - zs[:, None] * r) * ex, v, 0)
    amp = c[:, 0] / norm
    radial, first, second = amp @ ex, -(amp * zs) @ ex, (amp * zs**2) @ ex
    functions, slopes = [r * first], [first + r * second]
    for z in 0.4 * 1.7**np.arange(count):
        tail = np.exp(-z * r)
        functions.append(r**2 * tail)
        slopes.append((2 * r - z * r**2) * tail)
    ep, cp, _, fp = radial_solve(functions, slopes, v, 1)
    states = cp.T @ fp
    momentum = states @ (r * first * r) * step
    force = states @ (Z * radial / r * r) * step
    w = momentum * force
    return np.sum(w * np.log(2 * (ep - e[0]))) / np.sum(w)


lnk = bethe_log(-Z / r, 18)
assert abs(lnk - bethe_log(-Z / r, 15)) < 0.02
zeta = Z - 5 / 16
screen = 1 / r - (zeta + 1 / r) * np.exp(-2 * zeta * r)
small_r = r < 1e-4
screen[small_r] = zeta
lnk_screened = bethe_log(-Z / r + screen, 18)
assert abs(lnk_screened - lnk) < 0.1

# The constant 19/30 from one-loop integrals.
photon_mass = 1e-4


def vertex_slope(log_w):
    w = np.exp(log_w)
    den = w**2 + photon_mass**2 * (1 - w)
    return w * (w / 6 + (w - w**2 + w**3 / 6) / den
                + (-2 + 2 * w + w**2) * w**3 / (6 * den**2))


vertex = quad(vertex_slope, -25, 0, points=[np.log(photon_mass)], limit=200)[0]
form_factor = 1.5 * vertex + np.log(photon_mass)
theta = np.arcsinh(1000.0)
soft = quad(lambda x: 1.5 * (np.tanh(x)**2 - np.tanh(x)**4 / 3), 0, theta)[0]
cutoff_change = np.log(2000.0) - soft
moment = 3 / 8 * quad(lambda x: 2 * x, 0, 1)[0]
vacuum = -0.5 * quad(lambda x: np.sqrt(x * x - 1) / x**4
                     * (1 + 0.5 / x**2), 1, np.inf)[0]
constant = form_factor + cutoff_change + moment + vacuum
assert abs(constant - 19 / 30) < 2e-3

# Regularised inverse cube of the electron-electron distance.
near, w_near = legendre(24, 0, 1)
far, w_far = legendre(40, 1, 14)
h_near = pair_density(he["coef"], near)
h_far = pair_density(he["coef"], far)
Q = (np.sum(w_near * (h_near - he["d"]) / near)
     + np.sum(w_far * h_far / far) + np.euler_gamma * he["d"])
norm_pair = 4 * np.pi * (np.sum(w_near * near**2 * h_near)
                         + np.sum(w_far * far**2 * h_far))
assert abs(norm_pair - 1) < 1e-5
cut = 1e-3
log_u, w_log = legendre(60, np.log(cut), np.log(14))
Q_cut = (np.sum(w_log * pair_density(he["coef"], np.exp(log_u)))
         + (np.euler_gamma + np.log(cut)) * he["d"])
assert abs(Q_cut - Q) < 5e-4

# Finite nucleus: uniform sphere in the He+ ground state.
test_rms = 1e-3
edge = np.sqrt(5 / 3) * test_rms
sphere = quad(lambda x: 4 * Z**3 * x**2 * np.exp(-2 * Z * x)
              * (Z / x - Z / (2 * edge) * (3 - x**2 / edge**2)), 0, edge)[0]
assert abs(sphere / (2 * Z**4 / 3 * test_rms**2) - 1) < 0.01

# Contributions to I.
D_ion = Z**3 / np.pi
nonrel = -Z**2 / 2 - e_he
reduced = -(1 - mu) * nonrel
rel = alpha**2 * (bp_ion - he["bp"])
bracket = np.log(alpha**-2) - lnk + 19 / 30
qed_en = -4 * Z / 3 * alpha**3 * bracket * (he["D"] - D_ion)
qed_ee = -alpha**3 * ((164 / 15 + 14 / 3 * np.log(alpha)) * he["d"]
                      - 14 / 3 * Q)
qed = qed_en + qed_ee
bethe_effect = 4 * Z / 3 * alpha**3 * he["D"] * (lnk_screened - lnk)
size = -2 * np.pi * Z / 3 * radius**2 * (he["D"] - D_ion)
terms = [nonrel, reduced, -pol_shift, qed, rel, size]
total = sum(terms)
assert nonrel > 0 and all(x < 0 for x in terms[1:])
assert all(abs(x) > abs(y) for x, y in zip(terms, terms[1:]))
for variant in (qed_en, qed + bethe_effect):
    assert abs(pol_shift) > abs(variant) > abs(rel) and variant < 0
assert abs(total * hartree_ev - 24.587) < 6e-4

mev = 1000 * hartree_ev
a2 = alpha**2 * mev
print(f"basis functions, large and small: {len(powers)}, {n_small}")
print(f"fine-structure constant alpha: {alpha:.9f}")
print(f"nucleus/electron mass ratio M: {M:.4f}")
print(f"1 - mu: {1 - mu:.6e}")
print(f"Hartree energy: {hartree_ev:.6f} eV")
print(f"nuclear rms radius (rough input): {radius_fm:.1f} fm")
print(f"nuclear rms radius: {radius:.3e} bohr")
print(f"E(He), large basis: {e_he:.8f} hartree")
print(f"E(He), small basis: {e_small:.8f} hartree")
print(f"nonrelativistic I: {nonrel:.7f} hartree")
print(f"<p1.p2>: {he['pp']:.6f} a.u.")
print(f"<p1^4 + p2^4>: {he['p4']:.4f} a.u.")
print(f"D for He: {he['D']:.5f} bohr^-3")
print(f"D for He+: {D_ion:.5f} bohr^-3")
print(f"d for He: {he['d']:.5f} bohr^-3")
print(f"orbit-orbit B: {he['oo']:.5f} a.u.")
print(f"He Breit-Pauli energy / alpha^2: {he['bp']:.4f} a.u.")
print(f"same, small basis: {he_small['bp']:.4f} a.u.")
print(f"He+ Breit-Pauli energy / alpha^2: {bp_ion:.4f} a.u.")
print(f"alpha^2 in I, p^4 part: {a2*(he['p4']/8-5*Z**4/8):+.4f} meV")
print(f"alpha^2 in I, nuclear Darwin: "
      f"{-a2*np.pi*Z/2*(he['D']-D_ion):+.4f} meV")
print(f"alpha^2 in I, electron contact: {-a2*np.pi*he['d']:+.4f} meV")
print(f"alpha^2 in I, orbit-orbit: {-a2*he['oo']:+.4f} meV")
print(f"mean-field Coulomb shift/alpha^2, Dirac: {coulomb_dhf:.3f} a.u.")
print(f"mean-field Coulomb shift/alpha^2, Pauli: {coulomb_bp:.3f} a.u.")
print(f"mean-field Gaunt shift/alpha^2: {gaunt/alpha**2:.4f} a.u.")
print(f"2 pi times mean-field contact: {2*np.pi*contact_hf:.4f} a.u.")
print(f"ln(k0/Ry), He+: {lnk:.3f}")
print(f"ln(k0/Ry), screened model of He: {lnk_screened:.3f}")
print(f"constant from one-loop integrals: {constant:.4f}")
print(f"19/30: {19/30:.4f}")
print(f"alpha^3 bracket: {bracket:.3f}")
print(f"Q: {Q:.5f} a.u.")
print(f"alpha^3 in I, electron-nucleus: {qed_en*mev:+.4f} meV")
print(f"alpha^3 in I, electron-electron: {qed_ee*mev:+.4f} meV")
print(f"change of I with screened ln k0: {-bethe_effect*mev*-1:+.4f} meV")
print(f"1 nonrelativistic: {nonrel*hartree_ev:+.5f} eV")
print(f"2 reduced mass: {reduced*mev:+.4f} meV")
print(f"3 mass polarisation: {-pol_shift*mev:+.4f} meV")
print(f"4 alpha^3: {qed*mev:+.4f} meV")
print(f"5 alpha^2: {rel*mev:+.4f} meV")
print(f"6 nuclear size: {size*mev:+.6f} meV")
print(f"alpha times |alpha^3 term|: {alpha*abs(qed)*mev:.5f} meV")
print(f"sum of the six: {total*hartree_ev:.5f} eV")
print("no test failed")
```

Output:

```
basis functions, large and small: 161, 95
fine-structure constant alpha: 0.007297353
nucleus/electron mass ratio M: 7294.2995
1 - mu: 1.370746e-04
Hartree energy: 27.211386 eV
nuclear rms radius (rough input): 1.7 fm
nuclear rms radius: 3.213e-05 bohr
E(He), large basis: -2.90372430 hartree
E(He), small basis: -2.90372409 hartree
nonrelativistic I: 0.9037243 hartree
<p1.p2>: 0.159070 a.u.
<p1^4 + p2^4>: 108.1666 a.u.
D for He: 3.62069 bohr^-3
D for He+: 2.54648 bohr^-3
d for He: 0.10641 bohr^-3
orbit-orbit B: -0.13911 a.u.
He Breit-Pauli energy / alpha^2: -1.9509 a.u.
same, small basis: -1.9500 a.u.
He+ Breit-Pauli energy / alpha^2: -2.0000 a.u.
alpha^2 in I, p^4 part: +5.1018 meV
alpha^2 in I, nuclear Darwin: -4.8902 meV
alpha^2 in I, electron contact: -0.4844 meV
alpha^2 in I, orbit-orbit: +0.2016 meV
mean-field Coulomb shift/alpha^2, Dirac: -2.504 a.u.
mean-field Coulomb shift/alpha^2, Pauli: -2.535 a.u.
mean-field Gaunt shift/alpha^2: 1.1977 a.u.
2 pi times mean-field contact: 1.1976 a.u.
ln(k0/Ry), He+: 4.365
ln(k0/Ry), screened model of He: 4.333
constant from one-loop integrals: 0.6335
19/30: 0.6333
alpha^3 bracket: 6.109
Q: 0.07853 a.u.
alpha^3 in I, electron-nucleus: -0.1850 meV
alpha^3 in I, electron-electron: +0.0174 meV
change of I with screened ln k0: -0.0033 meV
1 nonrelativistic: +24.59159 eV
2 reduced mass: -3.3709 meV
3 mass polarisation: -0.5932 meV
4 alpha^3: -0.1676 meV
5 alpha^2: -0.0712 meV
6 nuclear size: -0.000126 meV
alpha times |alpha^3 term|: 0.00122 meV
sum of the six: 24.58739 eV
no test failed
```
